\section*{Which energy should fcc Mo get as an end member, and how does it scale?}

\textbf{Question.} I am setting up a CALPHAD description of an fcc solution that contains Mo, so I need an energy for pure fcc Mo relative to bcc Mo. I join the two structures by the Bain path: a body-centred tetragonal cell with $d=\ln(c/a)$ at fixed volume $V$ per atom, from bcc ($c/a=1$) to fcc ($c/a=\sqrt2$). With $L=\ln\sqrt2$, $u=d/L$ and $\Delta E=E_{\rm fcc}-E_{\rm bcc}>0$ per atom, the cubic
\begin{equation}
E=\Delta E\,(3u^2-2u^3)
\label{eq:cubic}
\end{equation}
makes fcc unstable and puts the inflection at $\Delta E/2$. What happens if the stiffness of bcc Mo is an independent input? When does fcc become stable, and how far does the inflection energy move?

\bigskip
\textbf{Answer.} One dimensionless number decides all of this:
\begin{equation}
x=\frac{9\,\Delta E}{V L^2 C'},\qquad C'=\frac{C_{11}-C_{12}}{2},
\label{eq:x}
\end{equation}
where $C'$ belongs to bcc. In the quartic model below, fcc is stable against the Bain shear for $x<1$ and unstable for $x>1$. Your cubic is the case $x=2$. For every $x>1$ the inflection energy lies between $\frac{11}{27}\Delta E$ and $\frac{16}{27}\Delta E$.

\subsection*{From curvature to elastic constant}

At a cubic structure the stress is isotropic. A volume-conserving strain has zero trace, so it does no first-order work, and $E$ is stationary at $u=0$ and $u=1$. The cubic \eqref{eq:cubic} is the polynomial of lowest degree with these two zero slopes and the two end values.

A small change $\delta$ of $d$ at fixed volume gives the strains $2\delta/3,\,-\delta/3,\,-\delta/3$. The elastic energy per atom is then
\begin{equation}
\frac{2}{3}\,V C'\delta^2
\quad\Longrightarrow\quad
C'=\frac{3}{4V}\,\frac{d^2E}{dd^2}
=\frac{3}{4VL^2}\,\frac{d^2E}{du^2}.
\label{eq:cprime}
\end{equation}
The same relation holds at the fcc end, because the strain is isotropic in the plane normal to $c$. The cubic has $d^2E/du^2=\pm6\Delta E$ at its ends, so
\begin{equation}
C'_{\rm bcc}=-C'_{\rm fcc}=\frac{9\,\Delta E}{2VL^2}.
\label{eq:minimal}
\end{equation}
The factor in front of $\Delta E/V$ is 37.5.

\subsection*{Dimensional analysis and the independent stiffness}

The inputs $\Delta E$, $V$ and $C'$ carry two independent dimensions, energy and volume. They form one dimensionless group, $\Delta E/(VC')$, and $L$ is a pure number. The natural energy scale is the bcc curvature in $u$,
\begin{equation}
\kappa=\frac43\,VL^2C',\qquad x=\frac{12\,\Delta E}{\kappa}.
\label{eq:kappa}
\end{equation}
Raising $\Delta E$ therefore acts on $x$ like lowering $V$ or $C'$ by the same factor.

The cubic has no room for a free $C'$. The lowest-degree polynomial that also takes the curvature $\kappa$ at $u=0$ is a quartic:
\begin{equation}
\frac{E}{\kappa}=\frac{u^2}{2}-\frac{(3-x)u^3}{3}+\frac{(2-x)u^4}{4},
\qquad
\frac{1}{\kappa}\frac{dE}{du}=u(1-u)\bigl[1-(2-x)u\bigr].
\label{eq:quartic}
\end{equation}
At $u=1$ it gives $E=\kappa x/12=\Delta E$, as required. Its curvature there is $\kappa(1-x)$, so
\begin{equation}
C'_{\rm fcc}=C'(1-x)=C'-\frac{9\,\Delta E}{VL^2}.
\label{eq:cfcc}
\end{equation}
For small $x$ the first term leads and fcc is as stiff as bcc. For large $x$ the second term leads, and $C'$ is the correction. The terms cancel at $x=1$, which is the stability crossover, $\Delta E=\kappa/12$.

\subsection*{Small $x$: a metastable fcc end member}

For $0<x<1$ the third stationary point, $u_*=1/(2-x)$, lies between the two structures and is a maximum. Its height above fcc is
\begin{equation}
E(u_*)-\Delta E=\frac{\kappa}{12}\,\frac{(1-x)^3(3-x)}{(2-x)^3}
\simeq
\begin{cases}
\dfrac{\kappa}{32}\left(1-\dfrac{11x}{6}\right), & x\to0,\\
\dfrac{\kappa}{6}(1-x)^3, & x\to1^-.
\end{cases}
\label{eq:barrier}
\end{equation}
In this regime fcc is a local minimum along the path, and the end member keeps its own energy $\Delta E$. The barrier closes with the third power of the distance to the crossover, while $C'_{\rm fcc}$ closes with the first power.

\subsection*{Large $x$: the inflection takes over}

For $x>1$ the curvature is positive at bcc and negative at fcc. Being quadratic in $u$, it changes sign once in between, at
\begin{equation}
u_i=\frac{1}{3-x+\sqrt{x^2-3x+3}}.
\label{eq:ui}
\end{equation}
Inflection detection assigns the energy $E_i=E(u_i)$ to the unstable end member. Write $\varepsilon=E_i/\Delta E$. From \eqref{eq:quartic},
\begin{equation}
\varepsilon=4u_i^3-3u_i^4+\frac{6u_i^2(1-u_i)^2}{x},
\qquad
x=\frac{6u_i-6u_i^2-1}{u_i(2-3u_i)}.
\label{eq:eps}
\end{equation}
Eliminating $x$ and differentiating gives
\begin{equation}
\frac{d\varepsilon}{du_i}=\frac{12\,u_i^2(1-u_i)^2(3u_i-1)(2-3u_i)}{(6u_i-6u_i^2-1)^2}.
\label{eq:mono}
\end{equation}
As $x$ runs from 1 to infinity, $u_i$ rises from $1/3$ to $2/3$. The derivative is positive inside that interval and vanishes at both ends. Hence $\varepsilon$ rises monotonically between two plateaus, and its leading corrections there are quadratic:
\begin{equation}
\varepsilon\simeq
\begin{cases}
\dfrac{11}{27}+\dfrac{2}{9}(x-1)^2, & x\to1^+,\\
\dfrac12+\dfrac{3}{32}(x-2), & x\to2,\\
\dfrac{16}{27}-\dfrac{2}{9x^2}, & x\to\infty.
\end{cases}
\label{eq:limits}
\end{equation}
The value $1/2$ from your cubic is the midpoint between the plateaus, so $x=2$ marks the crossover between them.

The rule is discontinuous at $x=1$. Just below, the assigned energy is $\Delta E$. Just above, it is $\frac{11}{27}\Delta E$. The drop is $\frac{16}{27}\Delta E=\frac{4}{81}\kappa$.

\subsection*{Does the choice of coordinate matter?}

The signs of the end curvatures do not depend on whether you use $\ln(c/a)$ or $c/a$, because the slope vanishes at both ends. The inflection does depend on it. Take the cubic \eqref{eq:cubic} on a path of general logarithmic length $\Lambda$, and look for the inflection in $r=c/a=e^{\Lambda u}$. The condition $d^2E/dr^2=0$ becomes
\begin{equation}
1-2u=\Lambda u(1-u)
\quad\Longrightarrow\quad
u_r=\frac{2}{2+\Lambda+\sqrt{4+\Lambda^2}}.
\label{eq:ur}
\end{equation}
The corresponding energy fraction has the limits
\begin{equation}
\frac{E(u_r)}{\Delta E}\simeq\frac12-\frac{3\Lambda}{16}\quad(\Lambda\to0),
\qquad
\frac{3}{\Lambda^2}-\frac{8}{\Lambda^3}\quad(\Lambda\to\infty).
\label{eq:lambda}
\end{equation}
The leading positions $u_r=1/2$ and $u_r=1/\Lambda$ meet at $\Lambda=2$. The Bain path has $\Lambda=L=$ 0.347, on the short side of this crossover. Its inflection in $c/a$ lies at 0.436 $\Delta E$ instead of $\Delta E/2$. The coordinate therefore has to be stated with the energy; the rest of this answer uses $\ln(c/a)$.

\subsection*{Numbers for Mo}

For bcc Mo at room temperature, the compiled values listed by D. N. Blaschke are $C_{11}=$ 463.7 GPa and $C_{12}=$ 157.8 GPa. They give $C'=$ 153 GPa, which I use as the curvature of $E$ at bcc. For the volume I assume a model value, $V=$ 16 \AA$^3$ per atom. Then:
\begin{itemize}
\item the energy scale is $\kappa=$ 2.45 eV per atom;
\item fcc loses stability at $\Delta E=\kappa/12=$ 0.204 eV per atom;
\item the cubic \eqref{eq:cubic} reproduces $C'$ at $\Delta E=\kappa/6=$ 0.408 eV per atom;
\item the drop in assigned energy at $x=1$ is 0.121 eV per atom.
\end{itemize}
All four energies are proportional to the assumed $V$.

The table takes three assumed values of $\Delta E$, one below the crossover and two above it. Energies are in eV per atom.

\begin{center}
\begin{tabular}{ccccc}
\hline
$\Delta E$ (assumed) & $x$ & $C'_{\rm fcc}$ (GPa) & $u_i$ & assigned energy\\
\hline
0.1 & 0.491 & 77.9 & not needed & 0.1\\
0.4 & 1.96 & −147 & 0.495 & 0.199\\
0.8 & 3.92 & −447 & 0.606 & 0.458\\
\hline
\end{tabular}
\end{center}

In the first row a barrier of 0.0197 eV per atom protects fcc along the path. In the other two rows $C'_{\rm fcc}$ is negative, and the inflection supplies the energy.

\subsection*{What the replacement does to the fcc solution}

Let $y$ be the Mo fraction in an fcc regular solution with interaction term $\Omega\,y(1-y)$ per atom. Inflection detection lowers the Mo end member by $\eta=\Delta E-E_i$. Suppose you keep the chemical potential of Mo at infinite dilution fixed. Its excess part there is the end-member energy plus $\Omega$, so $\Omega$ must rise by $\eta$. The Gibbs energy per atom then changes by
\begin{equation}
-\eta y+\eta y(1-y)=-\eta y^2.
\label{eq:dilute}
\end{equation}
The dilute side is unaffected to first order in $y$, and the full shift $-\eta$ appears at pure Mo. The size of the change reaches $k_BT$ at
\begin{equation}
y_*=\sqrt{k_BT/\eta},
\label{eq:ystar}
\end{equation}
which lies inside the composition range if $\eta>k_BT$. For the middle row of the table, $\eta=$ 0.201 eV, and at 1000 K this gives $y_*=$ 0.654.

So, within the quartic model at fixed volume, first compute $x$. If $x<1$, keep $\Delta E$. If $x>1$, use $\varepsilon\,\Delta E$ from \eqref{eq:eps}; $\Delta E/2$ is its value at $x=2$.